# Binding of an Electron at a Thin Stacking Fault in 4H-SiC

## First half: the binding energy from the slope of the wave function

### The result

A stacking fault in 4H-SiC is a plane on which the order of the atomic layers is wrong. If the conduction band edge is lower there than in the surrounding crystal, the plane can hold an electron. Let $z$ be the distance from the plane along the c axis, $V(z)\le 0$ the change of the band edge, and $m$ the effective mass for motion along $z$. The integrated strength of the well is

$$S=\int |V(z)|\,dz ,$$

an energy times a length. For a thin well the binding energy is

$$E_b\simeq E_0=\frac{mS^2}{2\hbar^2}. \qquad (1)$$

Depth and width enter through their product alone, and doubling $S$ multiplies the binding energy by four. "Thin" has a definite meaning here. With

$$\kappa_0=\frac{mS}{\hbar^2},$$

which is an inverse length, a well of width $a$ is thin when $\kappa_0a\ll1$. A well only a few atomic layers wide can still fail this condition if it is deep. Equation (1) is therefore a limiting law, and how closely a given fault obeys it has to be worked out.

### From three dimensions to one

The conduction band minima of 4H-SiC lie at the M points of the Brillouin zone, and the c axis is a principal axis of the mass ellipsoid at each of them. Close to one minimum, the slowly varying envelope $\Psi$ of the electron's wave function obeys

$$-\frac{\hbar^2}{2m_x}\frac{\partial^2\Psi}{\partial x^2}-\frac{\hbar^2}{2m_y}\frac{\partial^2\Psi}{\partial y^2}-\frac{\hbar^2}{2m}\frac{\partial^2\Psi}{\partial z^2}+V(z)\Psi=E\Psi ,$$

where $x$ and $y$ are the principal axes in the plane. This equation assumes one parabolic band and the same masses inside and outside the fault. Energies are counted from the band edge far away, which is taken to be the same on both sides.

Since $V$ depends on $z$ alone, we may set $\Psi=e^{i(k_xx+k_yy)}\psi(z)$. The first two terms become constants times $\Psi$, and the total energy is

$$E=\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y}-E_b .$$

The electron moves freely along the fault and is bound across it. The in-plane masses do not enter $E_b$, which is fixed by

$$-\frac{\hbar^2}{2m}\psi''-|V|\psi=-E_b\psi . \qquad (2)$$

Here $V=-|V|$ has been used. Write $E_b=\hbar^2\kappa^2/(2m)$ with $\kappa>0$, and let $w(z)=|V(z)|/S$ be the shape of the well, so that $\int w\,dz=1$. Multiplying (2) by $-2m/\hbar^2$ and moving the potential term to the right gives

$$\psi''=\kappa^2\psi-2\kappa_0\,w\,\psi , \qquad (3)$$

because $2m|V|/\hbar^2=2(mS/\hbar^2)w=2\kappa_0w$. The first term on the right bends the wave function away from the axis, and the second bends it towards the axis.

### Integrating across the fault

In this first derivation the well is confined to $|z|<a/2$. Outside it, (3) reduces to $\psi''=\kappa^2\psi$, whose solutions are $e^{\kappa z}$ and $e^{-\kappa z}$. A bound state must decay on both sides, so $\psi\propto e^{-\kappa z}$ on the right and $\psi\propto e^{\kappa z}$ on the left. The slopes at the two edges are therefore

$$\psi'(a/2)=-\kappa\,\psi(a/2),\qquad \psi'(-a/2)=+\kappa\,\psi(-a/2).$$

Now integrate (3) from $-a/2$ to $a/2$. The left side gives the difference of the two slopes:

$$-\kappa\left[\psi(a/2)+\psi(-a/2)\right]=\kappa^2\int_{-a/2}^{a/2}\psi\,dz-2\kappa_0\int_{-a/2}^{a/2}w\,\psi\,dz . \qquad (4)$$

Nothing has been approximated so far. The approximation is that $\psi$ hardly changes inside a thin well. If it is replaced by $\psi(0)$ everywhere in (4), the factor $\psi(0)$ cancels and, with $\int w\,dz=1$,

$$-2\kappa=\kappa^2a-2\kappa_0
\quad\Longrightarrow\quad
\kappa\left(1+\frac{\kappa a}{2}\right)=\kappa_0 .$$

When $\kappa a\ll1$ the bracket is close to one, so $\kappa\simeq\kappa_0$, and

$$E_b=\frac{\hbar^2\kappa^2}{2m}\simeq\frac{\hbar^2}{2m}\left(\frac{mS}{\hbar^2}\right)^2=\frac{mS^2}{2\hbar^2},$$

which is (1). The term $\kappa a/2$ should not be kept as a correction, because the neglected change of $\psi$ inside the well contributes at the same order.

It remains to see that the replacement is consistent. Let $M$ be the largest value of $|\psi|$ in the well. The slope at any point inside is the slope at the left edge plus the integral of (3) up to that point. The first is at most $\kappa M$ in size, and the second at most $(\kappa^2a+2\kappa_0)M$. Over a distance no greater than $a$, the wave function therefore changes by at most

$$\left(\kappa a+\kappa^2a^2+2\kappa_0a\right)M .$$

With $\kappa\simeq\kappa_0$ every term is small when $\kappa_0a\ll1$, so the assumption and its outcome agree. This is a check of consistency and not yet a proof: it presumes that a bound state with small $\kappa a$ exists.

### Why the square appears

In the limit of zero width at fixed $S$, the well becomes $V=-S\,\delta(z)$. The slope then jumps by $\psi'(0^+)-\psi'(0^-)=-2\kappa_0\psi(0)$, and the normalized state is

$$\psi(z)=\sqrt{\kappa_0}\,e^{-\kappa_0|z|},\qquad
\int\psi^2dz=2\kappa_0\int_0^\infty e^{-2\kappa_0z}dz=1 .$$

Its potential energy is $-S\psi(0)^2=-S\kappa_0=-mS^2/\hbar^2=-2E_0$. Its kinetic energy is

$$\frac{\hbar^2}{2m}\int\psi'^2dz=\frac{\hbar^2\kappa_0^2}{2m}=E_0 ,$$

because $\psi'^2=\kappa_0^2\psi^2$ away from the kink. The sum is $-E_0$, as it should be.

These two energies explain the square. The electron gains energy only while it is at the fault, and the gain is $S$ times the probability density there. That density is $\kappa_0$, which is itself proportional to $S$: a stronger fault attracts more strongly and also holds the electron closer. One factor of $S$ comes from the attraction and the other from the concentration of the wave function.

### A square well as a check

For a well of constant depth $V_0$ and width $a$ the level can be found without assuming that the well is thin. Here $S=V_0a$, and we write

$$\beta=\kappa_0a=\frac{mV_0a^2}{\hbar^2}.$$

Inside the well (3) reads $\psi''=-q^2\psi$ with $q^2=2mV_0/\hbar^2-\kappa^2$. The lowest state is even, $\psi\propto\cos qz$. At $z=a/2$ the ratio $\psi'/\psi$ is $-q\tan(qa/2)$ inside and $-\kappa$ outside, so continuity of $\psi$ and $\psi'$ requires $q\tan(qa/2)=\kappa$. With $y=qa/2$ and $u=\kappa a/2$ the two conditions are

$$u=y\tan y,\qquad u^2+y^2=\frac{a^2}{4}\,\frac{2mV_0}{\hbar^2}=\frac{\beta}{2}. \qquad (5)$$

The first curve rises from the origin and the second is a quarter circle around it, so they cross however small $\beta$ is. A square well with equal band edges on both sides binds at any depth.

For small $\beta$ use $y\tan y=y^2+y^4/3+\dots$ and insert $y^2=\beta/2-u^2$:

$$u=\left(\frac{\beta}{2}-u^2\right)+\frac13\left(\frac{\beta}{2}-u^2\right)^2+\dots$$

To lowest order $u=\beta/2$, which is $\kappa=\kappa_0$ again. At the next order we put $u^2=\beta^2/4$ in the first bracket and drop $u^2$ in the second, where it would matter only at order $\beta^3$:

$$u=\frac{\beta}{2}-\frac{\beta^2}{4}+\frac{\beta^2}{12}=\frac{\beta}{2}-\frac{\beta^2}{6}.$$

Multiplying by $2/a$ and then squaring,

$$\kappa=\kappa_0\left(1-\frac{\beta}{3}+\dots\right),\qquad
E_b=E_0\left(1-\frac{2\beta}{3}+\dots\right). \qquad (6)$$

The finite width weakens the binding. As long as $\beta$ is small, the relative loss is itself proportional to $S$ at fixed width; for larger $\beta$ it grows more slowly.

### How the exponent drifts

The local exponent $n=d\ln E_b/d\ln S$ tells how closely a fault follows the square law. Let the width be fixed and the depth vary, so that $S$, $V_0$ and $\beta$ are proportional to one another. From (6), $\ln E_b=2\ln S-2\beta/3+\text{constant}$, hence

$$n=2-\frac{2\beta}{3}+\dots$$

In the opposite limit of a very deep well, the crossing point in (5) has $y<\pi/2$, so $q<\pi/a$ and the level lies less than $\hbar^2\pi^2/(2ma^2)$ above the bottom of the well. As $V_0$ grows this distance becomes negligible beside $V_0$, and $E_b$ approaches $V_0=S/a$. The law has then become linear.

Between the limits the exponent follows from the probability $P$ of finding the electron inside the well. Write the energy as $-E_b=\langle\psi|H|\psi\rangle$ and change $V_0$ slightly. The change of $\psi$ contributes nothing, because $\psi$ is an eigenstate and stays normalized. The change of $H$ contributes $-P\,dV_0$. Therefore $dE_b/dV_0=P$, and

$$n=\frac{V_0}{E_b}\frac{dE_b}{dV_0}=\frac{V_0P}{E_b}. \qquad (7)$$

In the thin limit $P\simeq\kappa_0a$, and (7) gives $V_0\kappa_0a/E_0=S\kappa_0/E_0=2$, as required.

### Numbers for a single Shockley fault

A single Shockley fault leaves a thin layer in 4H-SiC whose stacking resembles that of the cubic crystal, which has the lower conduction band edge. Rough typical values are $m=0.33$ electron masses along the c axis, a depth $V_0=0.90$ eV and a width $a=0.50$ nm. The mass gives $\hbar^2/m=0.2309$ eV nm². Then

$$S=0.90\times0.50=0.450\ \text{eV nm},\qquad
\kappa_0=\frac{0.450}{0.2309}=1.949\ \text{nm}^{-1},$$

$$E_0=\frac{0.450^2}{2\times0.2309}=0.438\ \text{eV}\quad(7.0\times10^{-20}\ \text{J}).$$

The thinness parameter, however, is $\beta=1.949\times0.50=0.974$, which is not small. Solving the square well numerically gives $E_b=0.273$ eV. The thin-well value is too large by a factor of 1.61.

The drift of the exponent is just as visible. The computed probability inside the well is $P=0.496$, and (7) gives

$$n=\frac{0.90\times0.496}{0.2726}=1.64 ,$$

in agreement with 1.639 from direct variation of the depth. At the same width but a depth of 0.05 eV, $\beta$ is 0.054. The expansion then predicts $n=2-0.036=1.964$, and the numerical value is 1.966.

The law can also be approached by making the well thinner at fixed $S=0.450$ eV nm. The ratio $E_b/E_0$ rises from 0.622 at 0.50 nm to 0.887 at 0.10 nm and 0.987 at 0.01 nm. The last widths are smaller than an atom and describe no real fault. They show the mathematical limit to which (1) belongs.

## Second half: the binding energy enclosed between two bounds

### What is carried over

The well is $V(z)\le0$, with strength $S=\int|V|\,dz$ and normalized shape $w=|V|/S$. The mass along the c axis is $m$, and $\kappa_0=mS/\hbar^2$. The binding energy is $E_b=\hbar^2\kappa^2/(2m)$, counted from the band edge far away, and the thin-well value is $E_0=mS^2/(2\hbar^2)$. The wave function obeys

$$-\psi''+\kappa^2\psi=2\kappa_0\,w\,\psi . \qquad (8)$$

For a square well of depth $V_0$ and width $a$, with $\beta=\kappa_0a$, the first half found $\kappa=\kappa_0(1-\beta/3+\dots)$. The example has $V_0=0.90$ eV, $a=0.50$ nm, $\hbar^2/m=0.2309$ eV nm², $\beta=0.974$, $E_0=0.438$ eV and a numerical binding energy of 0.273 eV.

The second derivation does not assume that the wave function is flat across the fault, nor that a bound state exists. The well need not have sharp edges. It is enough that its mean distance from the plane $z=0$,

$$d=\int w(z)\,|z|\,dz ,$$

is finite. The claim is that

$$\frac{E_0}{1+4\kappa_0d}\le E_b\le E_0 , \qquad (9)$$

where $E_b$ belongs to the lowest state.

### The lower bound: a trial function

The lowest energy of a system is never above the mean energy of a normalized trial function. Take $\varphi=\sqrt q\,e^{-q|z|}$ with any $q>0$. Since $\varphi'^2=q^2\varphi^2$ away from the kink, the kinetic energy is $\hbar^2q^2/(2m)$. The potential energy is $-S\int w\varphi^2dz$, so the mean energy is

$$\langle H\rangle=\frac{\hbar^2q^2}{2m}-qS\int w\,e^{-2q|z|}dz .$$

For every $x\ge0$, $e^{-x}\ge1-x$. With $x=2q|z|$ and $w\ge0$, the integral is at least $1-2qd$. Therefore

$$-\langle H\rangle\ge qS-q^2A,\qquad
A=\frac{\hbar^2}{2m}+2Sd=\frac{\hbar^2}{2m}\left(1+4\kappa_0d\right).$$

The last form uses $2Sd\times2m/\hbar^2=4\kappa_0d$. The right side $qS-q^2A$ is largest at $q=S/(2A)$, where it equals $S^2/(4A)$. Hence

$$E_b\ge\frac{S^2}{4A}=\frac{mS^2}{2\hbar^2}\,\frac{1}{1+4\kappa_0d}.$$

The bound is positive, so there is a state below the band edge. Existence is thereby proved for every attractive well with finite $S$ and $d$, provided that the band edges on the two sides are equal.

### The upper bound: an integral equation

Consider the function $G(z)=e^{-\kappa|z|}/(2\kappa)$. Away from $z=0$ it satisfies $G''=\kappa^2G$. At $z=0$ its slope falls from $+1/2$ to $-1/2$, so $-G''$ contains a delta function of weight $+1$. Together, $-G''+\kappa^2G=\delta(z)$. It follows that

$$\psi(z)=2\kappa_0\int G(z-z')\,w(z')\psi(z')\,dz'
=\frac{\kappa_0}{\kappa}\int e^{-\kappa|z-z'|}\,w(z')\psi(z')\,dz' \qquad (10)$$

satisfies (8). Any other solution of (8) with the same right side would differ from it by a combination of $e^{\kappa z}$ and $e^{-\kappa z}$. Each of these grows without limit on one side, so for a bound state the difference is zero.

Now evaluate (10) at the point where $|\psi|$ has its largest value $M$. The exponential is at most 1 and $|\psi(z')|$ is at most $M$, so

$$M\le\frac{\kappa_0}{\kappa}\,M\int w\,dz'=\frac{\kappa_0}{\kappa}M
\quad\Longrightarrow\quad \kappa\le\kappa_0 ,$$

and $E_b\le E_0$. Among attractive wells of equal strength and mass, none binds more strongly than the delta well. Spreading the attraction weakens the binding because the exponential in (10) is below 1 wherever $z'\ne z$.

### Closing the gap

By (9), the fraction of $E_0$ that is missing obeys

$$0\le1-\frac{E_b}{E_0}\le\frac{4\kappa_0d}{1+4\kappa_0d}\le4\kappa_0d .$$

If the shape and width are fixed and $S\to0$, then $\kappa_0d\to0$ and $E_b/S^2\to m/(2\hbar^2)$. If $S$ is fixed and the well is squeezed towards $z=0$, then $d\to0$ and $E_b\to E_0$. This proves (1) in both senses.

For a square well $d=(2/a)\int_0^{a/2}z\,dz=a/4$, so $4\kappa_0d=\beta$. In the example the lower bound is $0.438/1.974=0.222$ eV, and the numerical value of 0.273 eV lies between it and $E_0$.

The bounds were also tested on a square well, a linear ramp and a well with two lobes, each at $\kappa_0a=0.02$, 0.3, 1 and 3, where $a$ is the full width. They held in all twelve cases. When the strength was doubled from $\kappa_0a=0.001$ to 0.002, the exponent was 1.999 for all three shapes.

### The first effect of the width

The integral equation also gives the leading correction for any shape of finite width $a$. Multiply (10) by $\kappa\,w(z)$, integrate over $z$, and write $N=\int w\psi\,dz$:

$$\kappa N=\kappa_0\iint w(z)\,w(z')\,e^{-\kappa|z-z'|}\,\psi(z')\,dz\,dz' .$$

The lowest state has no nodes, so $\psi$ can be taken as positive. Inside the well the exponential in (10) lies between $e^{-\kappa a}$ and 1. All values of $\psi$ there lie between $e^{-\kappa a}\kappa_0N/\kappa$ and $\kappa_0N/\kappa$, and they differ from their weighted mean $N$ by a relative amount of order $\kappa a$. Expand the exponential as $1-\kappa|z-z'|$. In the first term the integral is $N$ itself. In the second, which already carries a factor $\kappa a$, $\psi$ may be replaced by $N$. Dividing by $N$,

$$\kappa=\kappa_0\left[1-\kappa D+O(\kappa^2a^2)\right],\qquad
D=\iint w(z)\,w(z')\,|z-z'|\,dz\,dz' .$$

Collecting the terms in $\kappa$ gives

$$\kappa\simeq\frac{\kappa_0}{1+\kappa_0D},\qquad
E_b\simeq\frac{E_0}{(1+\kappa_0D)^2}, \qquad (11)$$

with a relative error of second order in $\kappa_0a$. In the tests, halving $\kappa_0a$ from 0.04 to 0.02 reduced the relative error in $\kappa$ by a factor between 3.5 and 4.5 for each of the three shapes, as a second-order error should.

The length $D$ is the mean distance between two points picked at random with weight $w$. For the square well it is

$$D=\frac{2}{a^2}\int_0^a dz\int_0^z(z-z')\,dz'=\frac{1}{a^2}\int_0^a z^2dz=\frac a3 .$$

Expanding (11) then gives $\kappa=\kappa_0(1-\beta/3)$, the result of the first half. For the ramp $w=2z/a^2$ on $0<z<a$,

$$D=\frac{8}{a^4}\int_0^a z\,dz\int_0^z z'(z-z')\,dz'=\frac{8}{a^4}\int_0^a\frac{z^4}{6}\,dz=\frac{4a}{15}.$$

This is shorter than $a/3$, so at equal strength and full width a thin ramp binds slightly more strongly. At $\kappa_0a=0.02$ the numerical ratios $E_b/E_0$ are 0.9895 for the ramp and 0.9869 for the square well.

In the example (11) gives $0.438/(1.325)^2=0.250$ eV, which is 8% below the numerical value. Using $\kappa_0(1-\beta/3)$ directly would give $0.438\times(0.675)^2=0.20$ eV, which violates the lower bound. The two forms agree to first order, but at $\beta$ near one they are no longer equivalent.

### What each derivation assumes

The slope argument assumes at the start that a bound state exists and that it is nearly flat across the fault. In return it does not need $V\le0$ everywhere. If the potential has both signs, $S$ becomes the net strength $-\int V\,dz$. The argument still works if $S$ is positive and much larger than the neglected term, which is of order $(ma/\hbar^2)\left(\int|V|\,dz\right)^2$.

The bounds assume neither existence nor flatness, and they limit the error for any width. They do require $V\le0$, because both inequalities are multiplied by $w$ and reverse where $w$ is negative. For a potential of both signs either bound can fail.

Both derivations assume equal band edges on the two sides, and this matters most for very weak faults. Let the right edge be higher by $\Delta$, and measure $E_b$ from the lower, left edge. The decay constants then differ, and for a delta well the slope condition becomes $\kappa_L+\kappa_R=2\kappa_0$, with $\kappa_R^2-\kappa_L^2=2m\Delta/\hbar^2$. Dividing the second relation by the first gives $\kappa_R-\kappa_L=m\Delta/(\hbar^2\kappa_0)$. Subtracting this from the sum and halving,

$$\kappa_L=\kappa_0-\frac{m\Delta}{2\hbar^2\kappa_0}=\kappa_0\left(1-\frac{\Delta}{4E_0}\right),\qquad
E_b=E_0\left(1-\frac{\Delta}{4E_0}\right)^2 .$$

The state exists only if $\Delta<4E_0$. With a fixed step the square law therefore fails as $S\to0$, and a sufficiently weak fault binds nothing.

### The model beside the real fault

Single Shockley faults expand in 4H-SiC bipolar devices under forward current, and their electron level lies very roughly 0.2 to 0.3 eV below the conduction band edge. The square-well value of 0.273 eV falls in this range, but that does not confirm the model: the depth and width are rough, and some neglected effects are large. One doubtful assumption is the parabolic band. The envelope decays over $1/\kappa=0.65$ nm, less than the c period of about 1.0 nm, so it is not slowly varying.

A chain of sites with spacing $c=1.0$ nm gives one rough estimate of this effect. Let the hopping energy be $t=\hbar^2/(2mc^2)=0.115$ eV, which gives the correct mass at the band edge, and lower one site by $U=S/c=0.450$ eV. With amplitudes $e^{-\lambda|n|}$, the equations away from the special site and on it are

$$-E_b=2t-2t\cosh\lambda,\qquad -E_b=2t-U-2te^{-\lambda}.$$

Subtracting them gives $U=2t\sinh\lambda$, and so

$$E_b=2t(\cosh\lambda-1)=\sqrt{4t^2+U^2}-2t=0.275\ \text{eV}.$$

For $U\ll2t$ this becomes $U^2/(4t)=E_0$. In the example the binding energy of the chain is 37% below $E_0$. The cause is that a single band contains only wave numbers $|k|\le\pi/c$, so the electron cannot be concentrated on less than one site. The flattening of the band acts the other way: its energy $2t(1-\cos kc)$ is never above $\hbar^2k^2/(2m)$, which by itself would strengthen the binding. That the result nearly equals the square-well value is a coincidence of two different models, and the two reductions must not simply be added. The estimate also depends strongly on how the fault is placed on the chain: sharing the same strength equally between two neighbouring sites gives only 0.149 eV. It depends just as strongly on the spacing, which is a choice of the model. With the same mass and strength, one site gives 0.366 eV at a spacing of 0.5 nm and 0.415 eV at the bilayer spacing of 0.25 nm, and two neighbouring sites at 0.25 nm give 0.295 eV. The 37% is therefore a property of the coarse chain and not of the crystal. Moreover, the chain has a single band, whereas the real crystal has others nearby.

Several other effects were sized for the square well. A polarization field of roughly 1 MV/cm in the layer makes $\Delta=0.050$ eV and lowers $E_b$, counted from the lower edge, to 0.248 eV. The loss is about $\Delta/2$, as the formula above predicts for small $\Delta$. A mass 10% larger raises $E_b$ to 0.289 eV, a gain of 6%. At 300 K the binding energy is 10.5 times $k_BT$.

The fault also charges itself. With $N=10^{16}$ donors per cm³, all taken as ionized, the Fermi level is 0.194 eV below the band edge. The empty fault level lies lower still, so it captures electrons. Donors are left uncompensated over a distance $W$ on each side, and the band edge at the fault rises by $\phi=e^2NW^2/(2\varepsilon)$, where $\varepsilon$ is the permittivity. The captured sheet density is $n_s=2NW$. Balancing it against the thermal occupation of the level gives $n_s=2.8\times10^{11}$ cm⁻² and $\phi=0.179$ eV, so the level ends up only 0.094 eV below the distant band edge. These values treat the depleted region as sharply bounded and free of mobile electrons. Including the mobile electrons near its boundary replaces $\phi$ by about $\phi-k_BT$ in the relation between $\phi$ and $n_s$, which becomes $\phi-k_BT\simeq e^2n_s^2/(8\varepsilon N)$. Solving the balance again lowers $n_s$ by about 7% and brings the level about 2 meV closer to the distant band edge. The binding relative to the edge at the fault changes by less than 1 meV, because the bending extends over $W=n_s/(2N)\approx140$ nm, far beyond the bound state. A level position for a doped device must therefore say which band edge it refers to. The numerical check contains the inputs, including the three conduction band valleys that enter the thermal occupation, and its output gives the results for the sharply bounded region.

## Computed results

```
Shape tests: E_b/E0 at kappa0*a = 0.02 and 1, thin-limit exponent
  box: 0.9869, 0.6158, 1.9990
  ramp: 0.9895, 0.6684, 1.9992
  two lobes: 0.9881, 0.6386, 1.9991
Example inputs (rough typical values)
  mass along c: 0.33 electron masses
  in-plane masses: 0.58, 0.31 electron masses
  well depth: 0.90 eV, width: 0.50 nm
  hbar^2/m: 0.2309 eV nm^2
Example results
  strength S: 0.450 eV nm
  kappa0: 1.949 1/nm, kappa0*a: 0.974
  thin-well energy E0: 0.438 eV = 7.025 x 1e-20 J
  lower bound: 0.222 eV
  width-corrected formula: 0.250 eV
  square well, shooting: 0.2726 eV
  square well, grid: 0.2726 eV
  E0/E_b: 1.61
  decay length 1/kappa: 0.651 nm
  probability inside the well: 0.496
Same width: depth (eV), E0 (meV), E_b (meV), E_b/E0, exponent
  0.01, 0.054, 0.054, 0.993, 1.993
  0.05, 1.353, 1.306, 0.965, 1.966
  0.20, 21.654, 18.968, 0.876, 1.878
  0.45, 109.622, 83.525, 0.762, 1.769
  0.90, 438.486, 272.598, 0.622, 1.639
Same strength S: width (nm), E_b (eV), E_b/E0
  0.01, 0.4329, 0.987
  0.05, 0.4120, 0.940
  0.10, 0.3888, 0.887
  0.25, 0.3341, 0.762
  0.50, 0.2726, 0.622
Neglected effects, sized for the example
  c period: 1.00 nm
  lattice with c period, S on one site: 0.275 eV
  polarization field: 1.0 MV/cm, edge step: 0.050 eV
  E_b from lower edge with field: 0.248 eV
  E_b with 10% larger mass: 0.289 eV
  kT at 300 K: 0.0259 eV, E_b/kT: 10.5
  doping: 1e+16 cm^-3, relative permittivity: 9.7
  bulk Fermi level below band edge: 0.194 eV
  captured sheet density: 2.77e+11 cm^-2
  band bending at the fault: 0.179 eV
  level below distant band edge: 0.094 eV
  filling, sheet/(2D DOS*kT): 0.0202
  local shift by sheet charge: 0.84 meV
```
